# Precipitate density set by implantation flux and diffusion

**Problem.** An ion beam deposits solute atoms in a solid at the rate $G$ per unit volume. Single solute atoms diffuse with diffusivity $D$ and are captured at a distance $a$, and a pair of them is stable and immobile. Find the time $t_*$ at which nucleation gives way to growth, the precipitate density $N_*$ at that time, and the development of the density afterwards. Evaluate the results for a model of cobalt implanted into silicon.

## 1. Premises and conventions

A *monomer* is a single dissolved solute atom, and $n$ is the number of monomers per unit volume. A *precipitate* is any cluster of $s\ge 2$ solute atoms, dimers included. With $n_s$ the number density of clusters of size $s$, the precipitate density is

$$N=\sum_{s\ge2}n_s .$$

*Nucleation* is the joining of two monomers. *Growth* is the joining of a monomer to an existing precipitate.

- **P1. Uniform source.** A constant ion flux $F$ (ions per unit area and time) comes to rest uniformly in a layer of thickness $W$, so that $G=F/W$. The layer is treated as homogeneous, holds no solute at $t=0$ and loses none through its boundaries. At time $t$ the fluence is $\Phi=Ft$ and the deposited concentration is $c=Gt=\Phi/W$.
- **P2. Mobility.** Monomers diffuse independently of one another with a constant diffusivity $D$. Precipitates do not move.
- **P3. Capture.** A monomer whose centre comes within the distance $a$ of the centre of another monomer, or of a precipitate, joins it at once. No force acts at larger distances. The capture length $a$ is the same for all cluster sizes.
- **P4. Stability.** Precipitates lose no atoms, either thermally or by ion impact, and do not merge. The host contains no other traps or nucleation sites.
- **P5. Dilute mean field.** Each capture centre is surrounded at large distance by the mean monomer density and takes up the steady diffusion current of an isolated centre. This premise is adopted for $a^3(n+N)\ll1$ and $t\gg a^2/D$.

## 2. The capture rates

**Capture by a fixed centre.** Place an absorbing sphere of radius $a$ at the origin, in a medium that initially has the uniform monomer density $n$. The local density $\rho(r,t)$ obeys the spherically symmetric diffusion equation

$$\frac{\partial\rho}{\partial t}=\frac{D}{r}\,\frac{\partial^2(r\rho)}{\partial r^2},\qquad \rho(a,t)=0,\qquad \rho(\infty,t)=n .$$

The function $r(n-\rho)$ therefore obeys the one-dimensional diffusion equation on $r>a$. It starts from zero and is held at the value $na$ at $r=a$. The solution of this half-space problem is a complementary error function, which gives

$$\rho(r,t)=n\left[1-\frac{a}{r}\,\operatorname{erfc}\frac{r-a}{2\sqrt{Dt}}\right].$$

By Fick's law the number of monomers entering the sphere per unit time is

$$J=4\pi a^2D\left.\frac{\partial\rho}{\partial r}\right|_{r=a}=4\pi aDn\left(1+\frac{a}{\sqrt{\pi Dt}}\right).$$

For $t\gg a^2/D$ the bracket tends to one, and the steady current required by P5 is

$$J=Kn,\qquad K=4\pi aD. \tag{1}$$

There are $N$ fixed centres per unit volume, so growth events occur at the rate $KnN$ per unit volume. Each removes one monomer.

**Encounters of two monomers.** Both partners now move. Their displacements are independent, so their mean square displacements add, and their separation diffuses with the coefficient $2D$. By (1), a given monomer meets other monomers at the rate $2Kn$. Multiplying by $n$ counts each encounter twice, once for each partner. Dimers therefore form at the rate

$$\tfrac12\,n\,(2Kn)=Kn^2$$

per unit volume. Each such event removes two monomers.

## 3. The rate equations

Dimers are created by nucleation and turned into trimers by growth. A larger cluster of size $s$ is created from one of size $s-1$ and removed by the capture of a further monomer. By P4 there are no reverse processes, so

$$\frac{dn_2}{dt}=Kn^2-Knn_2,\qquad \frac{dn_s}{dt}=Kn\,(n_{s-1}-n_s)\quad(s\ge3).$$

In the sum over $s$ the growth terms cancel in pairs, because growth changes the size of a precipitate and leaves the number of precipitates unchanged. Together with the monomer balance this gives a closed pair of equations:

$$\frac{dn}{dt}=G-2Kn^2-KnN,\qquad \frac{dN}{dt}=Kn^2,\qquad n(0)=N(0)=0. \tag{2}$$

Weighting each cluster equation with $s$ before summing gives the rate at which solute becomes bound:

$$\frac{d}{dt}\sum_{s\ge2}s\,n_s=2Kn^2+Kn\sum_{s\ge2}\big[(s+1)-s\big]n_s=2Kn^2+KnN .$$

Adding the monomer equation and integrating shows that solute is conserved, $n+\sum_s s\,n_s=Gt$. The mean number of atoms in a precipitate is thus

$$\bar s=\frac{Gt-n}{N}. \tag{3}$$

**Definition of the crossover.** Nucleation consumes monomers at the rate $2Kn^2$ and growth at the rate $KnN$. We define $t_*$ as the first positive time at which these rates are equal:

$$N(t_*)=2\,n(t_*),\qquad N_*\equiv N(t_*). \tag{4}$$

At this time a monomer is as likely to be captured by a precipitate as by another monomer.

## 4. Removal of the parameters

Write $n=n_0x$, $N=n_0y$ and $t=t_0\tau$, and let a prime denote $d/d\tau$. Equations (2) become

$$x'=\frac{Gt_0}{n_0}-Kn_0t_0\,(2x^2+xy),\qquad y'=Kn_0t_0\,x^2 .$$

Choose the two scales so that $Gt_0=n_0$ and $Kn_0t_0=1$. The first condition says that the beam supplies the density $n_0$ in the time $t_0$. The second says that $t_0$ is the lifetime of a monomer among $n_0$ fixed centres per unit volume. Their solution is

$$t_0=(KG)^{-1/2},\qquad n_0=\left(\frac{G}{K}\right)^{1/2}, \tag{5}$$

and the equations reduce to

$$x'=1-2x^2-xy,\qquad y'=x^2,\qquad x(0)=y(0)=0. \tag{6}$$

Neither (6) nor the crossover condition $y=2x$ contains a parameter. If the crossover exists, it occurs at pure numbers $\tau_*$, $x_*$ and $y_*$, and the whole dependence on $G$, $D$ and $a$ is carried by (5).

On these scales the two conditions of P5 become a single one. Since $t_0=1/(4\pi aDn_0)$,

$$\varepsilon\equiv4\pi a^3n_0=\frac{a^2}{Dt_0}=\left(\frac{4\pi a^5G}{D}\right)^{1/2}\ll1 . \tag{7}$$

## 5. The early stage

Insert power series in $\tau$ into (6) and compare coefficients. The leading term $x=\tau$ gives $y=\tau^3/3$, and substituting these back gives the next terms:

$$x=\tau-\tfrac23\tau^3+\tfrac{7}{15}\tau^5+\dots,\qquad y=\tfrac13\tau^3-\tfrac{4}{15}\tau^5+\dots$$

To leading order the monomers accumulate as $n=Gt$ and the precipitates as $N=KG^2t^3/3$. The ratio of monomer consumption by growth to that by nucleation starts as

$$\frac{y}{2x}=\frac{\tau^2}{6}+\dots$$

Nucleation is therefore the larger of the two at early times.

Two properties hold for all $\tau>0$. First, $x$ stays positive, because $x'=1$ wherever $x=0$; hence $y$ increases strictly. Second, $xy>0$ gives $x'<1-2x^2$. The comparison theorem for first-order differential equations then places $x$ below the solution of $u'=1-2u^2$ with $u(0)=0$:

$$0<x\le\frac{\tanh(\sqrt2\,\tau)}{\sqrt2}<\frac{1}{\sqrt2}. \tag{8}$$

## 6. The crossover exists and occurs once

Let $w=y-2x$. By Section 5, $w$ is negative for small positive $\tau$.

**Existence.** As long as $w<0$ we have $xy<2x^2$, and so $x'>1-4x^2$. The comparison theorem gives $x\ge\frac12\tanh2\tau$, and integration of $y'=x^2$ gives

$$y\ge\frac14\int_0^\tau\tanh^2(2\tau')\,d\tau'=\frac14\left(\tau-\frac12\tanh2\tau\right)>\frac14\left(\tau-\frac12\right),$$

where $\tau'$ is the integration variable. In the same interval $y<2x<\sqrt2$ by (8). The two inequalities conflict once $\tau$ reaches $4\sqrt2+\frac12$. Thus $w$ has a first positive zero $\tau_*$ before that time, and $y_*=2x_*<\sqrt2$.

**Lower bounds.** From (6),

$$w'=5x^2+2xy-2 .$$

At any zero of $w$ we may put $y=2x$, which gives

$$w'=9x^2-2=\tfrac94y^2-2. \tag{9}$$

The first zero is reached from below, so $w'\ge0$ there. Suppose that $w'=0$. Then $x^2=2/9$ and $x'=1-4x^2=1/9$, and

$$w''=(10x+2y)\,x'+2x^3=2x>0 .$$

The zero would be a minimum of $w$, which contradicts $w<0$ just before it. Hence $w'>0$ at $\tau_*$, and (9) gives $y_*>2\sqrt2/3$. Also, (8) gives $y'<\frac12$, so that $\tau_*>2y_*$. Collecting the bounds,

$$\frac{2\sqrt2}{3}<y_*<\sqrt2,\qquad \frac{4\sqrt2}{3}<\tau_*<4\sqrt2+\frac12 . \tag{10}$$

Both constants are therefore of order one.

**Uniqueness.** Just after $\tau_*$, $w$ is positive. A first return to zero would require $w'\le0$. At any later zero, however, $y$ exceeds $y_*$, and (9) makes $w'$ positive. There is no later zero, and growth consumes more monomers than nucleation at all times after $t_*$.

## 7. The constants and the result

To locate the crossover, expand about any point $\tau_1$ at which $x$ and $y$ are known:

$$x(\tau_1+h)=\sum_kA_kh^k,\qquad y(\tau_1+h)=\sum_kB_kh^k .$$

Here $A_0=x(\tau_1)$ and $B_0=y(\tau_1)$. Equating powers of $h$ in (6) gives the recursion

$$(k+1)A_{k+1}=\delta_{k0}-\sum_{j=0}^{k}A_j\,(2A_{k-j}+B_{k-j}),\qquad (k+1)B_{k+1}=\sum_{j=0}^{k}A_jA_{k-j},$$

where $\delta_{k0}$ is the Kronecker delta. We keep terms through $h^5$, advance from $\tau=0$ in steps of $h=1/4$, and choose the length of the last step so that $y=2x$.

| $\tau$ | $x=n/n_0$ | $y=N/n_0$ | growth/nucleation, $y/(2x)$ |
|---|---|---|---|
| 1/2 | 0.429 | 0.035 | 0.04 |
| 1 | 0.609 | 0.181 | 0.15 |
| 3/2 | 0.629 | 0.377 | 0.30 |
| 2 | 0.602 | 0.568 | 0.47 |
| 3 | 0.538 | 0.891 | 0.83 |
| $\tau_*$ | 0.512 | 1.024 | 1 |

The crossover lies at $\tau_*=$ 3.48, with $y_*=$ 1.02. Restoring the scales (5) with $K=4\pi aD$ gives

$$\boxed{\;t_*=C_t\,(aDG)^{-1/2},\qquad N_*=C_N\left(\frac{G}{aD}\right)^{1/2}\;} \tag{11}$$

with $C_t=\tau_*/\sqrt{4\pi}=$ 0.982 and $C_N=y_*/\sqrt{4\pi}=$ 0.289. The result holds under P1 to P5, with $\varepsilon\ll1$.

Three consequences follow.

1. **The nucleation rate is already falling at $t_*$.** Differentiating (6) gives $x''=-(4x+y)\,x'-x^3$, which is negative wherever $x'=0$. So $x$ has no minimum, and once it falls it continues to fall. At the crossover $x'=1-y_*^2$, which is negative because $y_*>1$.
2. **The mean size at $t_*$ is independent of $G$, $D$ and $a$.** By (3) it is $\bar s_*=(\tau_*-x_*)/y_*=$ 2.90 atoms.
3. **Flux and temperature set the density.** Quadrupling the flux halves $t_*$ and doubles $N_*$. Suppose further that $D=D_0\exp(-E/k_BT)$, with migration energy $E$, Boltzmann constant $k_B$ and absolute temperature $T$, and that $D_0$ and $a$ do not depend on $T$. Two implantations with the same $G$ at temperatures $T_1$ and $T_2$ then give

$$\frac{N_*(T_2)}{N_*(T_1)}=\exp\left[\frac{E}{2k_B}\left(\frac1{T_2}-\frac1{T_1}\right)\right]. \tag{12}$$

## 8. The density after the crossover

Since $y'=x^2$ remains positive, $N$ continues to rise beyond $N_*$. To find how fast, define $p=xy=KnN/G$, the rate of capture by precipitates divided by the rate of deposition. From (6),

$$p'=y\,(1-2x^2-p)+x^3,\qquad (y^3)'=3p^2. \tag{13}$$

**Upper bound.** The quantity $p$ starts at zero. If it reached one, (13) and (8) would give $p'=-x(2-x^2)<0$ at that point, which is impossible for a first arrival from below. Hence $p<1$ and $y^3<3\tau$. In physical units,

$$N_*<N(t)<\left(\frac{3G^2t}{K}\right)^{1/3}=\left(\frac{3Gc}{4\pi aD}\right)^{1/3}\qquad(t>t_*). \tag{14}$$

The upper bound also holds if P3 is relaxed so that precipitates capture at distances larger than $a$, while two monomers still join at $a$. The extra capture adds a negative term to $x'$ and hence to $p'$, and leaves $y'=x^2$ unchanged. Both (8) and the argument for $p<1$ then go through as before.

**Long-time limit.** With constant $a$, the ratio of $N$ to its upper bound tends to one. The proof has three steps.

1. Suppose $y$ stayed below some constant $Y$. Then $x'>1-2x^2-Yx$ would keep $x$ above a positive constant at late times, and $y'=x^2$ would carry $y$ past $Y$. Therefore $y\to\infty$.
2. For any $Y$ we eventually have $y>Y$ and so $x'<1-Yx$. The upper limit of $x$ is then at most $1/Y$. Since $Y$ is arbitrary, $x\to0$.
3. Introduce $\theta=\int y\,d\tau$, which grows without bound. The first of equations (13) becomes $dp/d\theta=1-p-(2x^2-x^3/y)$. The bracket tends to zero by steps 1 and 2, so $p$ relaxes to one.

It follows that $(y^3)'\to3$, and

$$N\simeq\left(\frac{3Gc}{4\pi aD}\right)^{1/3}\qquad(t/t_*\to\infty). \tag{15}$$

In this limit precipitates capture monomers as fast as the beam supplies them, and their number grows as $t^{1/3}$. The square-root law (11) gives the density at the crossover. At a fixed deposited concentration $c\gg Gt_*$, the density varies as the cube root of $G/(aD)$.

## 9. Numerical illustration: cobalt into silicon

Cobalt is implanted into silicon held at 350 °C, with a flux $F=$ 5 × 10¹³ cm⁻² s⁻¹, up to a fluence $\Phi=$ 10¹⁶ cm⁻². We describe the layer by P1 to P5 with these assumed parameters:

- layer thickness $W=$ 100 nm;
- effective monomer diffusivity at this temperature $D=$ 10⁻¹² cm²/s;
- capture length $a=$ 0.3 nm;
- migration energy $E=$ 1 eV.

The results below belong to this model and are not measured properties of cobalt in silicon.

| Quantity | Formula | Value |
|---|---|---|
| Deposition rate | $G=F/W$ | 5.00 × 10¹⁸ cm⁻³ s⁻¹ |
| Capture coefficient | $K=4\pi aD$ | 3.77 × 10⁻¹⁹ cm³/s |
| Time scale | $t_0=(KG)^{-1/2}$ | 0.728 s |
| Density scale | $n_0=(G/K)^{1/2}$ | 3.64 × 10¹⁸ cm⁻³ |
| Dilution parameter | $\varepsilon=4\pi a^3n_0$ | 0.00124 |

The parameter $\varepsilon$ is below one hundredth, in keeping with condition (7). Equation (11) then gives

**$t_*=$ 2.54 s and $N_*=$ 3.73 × 10¹⁸ cm⁻³.**

At that moment the monomer density is $N_*/2=$ 1.86 × 10¹⁸ cm⁻³, and the precipitate spacing is $N_*^{-1/3}=$ 6.45 nm. The diffusion length $\sqrt{Dt_*}=$ 15.9 nm is less than a fifth of the layer thickness. By (12), the same implantation at 400 °C would give a crossover density smaller by the factor 0.50.

The crossover fluence is $Ft_*=$ 1.27 × 10¹⁴ cm⁻². The full implantation lasts $\Phi/F=$ 200 s, which is 79 times $t_*$, and deposits $c=$ 1.00 × 10²¹ cm⁻³. By (14), the final precipitate density of the model lies between 3.73 × 10¹⁸ cm⁻³ and 3.41 × 10¹⁹ cm⁻³. It is thus within a factor of ten of the density formed in the first 2.54 s.